# Acid Diffusion Coefficient from RMS Displacement During a Resist Bake: a numerical check

```python
# Result under test: D = sigma^2 / (2 t) for free one-dimensional diffusion.
# D: diffusion coefficient (nm^2/s); sigma: RMS displacement along x (nm);
# t: bake time (s). The acid starts at x = 0 unless an initial width is given.
# Uniform first-order loss should leave the RMS of surviving acid unchanged.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import erf


def infer_D(rms, time):
    return rms**2 / (2 * time)


def evolve(D, time, spacing=0.5, initial_width=0.0, loss=None):
    """Diffuse acid in a wide box with reflecting ends; return x and amounts."""
    half_count = int(round(80.0 / spacing))
    x = spacing * np.arange(-half_count, half_count + 1)
    diagonal = np.full(x.size, -2.0 * D / spacing**2)
    diagonal[[0, -1]] = -D / spacing**2
    if loss is not None:
        diagonal -= loss(x)
    neighbour = np.full(x.size - 1, D / spacing**2)
    rates, modes = eigh_tridiagonal(diagonal, neighbour)
    if initial_width > 0:
        start = np.exp(-x**2 / (2 * initial_width**2))
        start /= start.sum()
    else:
        start = np.zeros(x.size)
        start[half_count] = 1.0
    amount = modes @ (np.exp(rates * time) * (modes.T @ start))
    return x, amount


def measured_rms(x, amount):
    return np.sqrt(np.sum(x**2 * amount) / np.sum(amount))


sigma = 10.0
t = 60.0
D = infer_D(sigma, t)

# Main result: RMS measured from the numerically evolved distribution.
x, amount = evolve(D, t)
rms_grid = measured_rms(x, amount)
assert abs(amount.sum() - 1) < 1e-9
assert abs(rms_grid - sigma) < 1e-6

# The evolved profile must agree with the Gaussian; tolerance covers the grid.
gaussian = np.exp(-x**2 / (4 * D * t)) / np.sqrt(4 * np.pi * D * t)
assert np.max(np.abs(amount / 0.5 - gaussian)) < 1e-3 * gaussian.max()

# Symbolic check of the Gaussian solutions in one and three dimensions.
X, T, K = sp.symbols("X T K", positive=True)
p1 = sp.exp(-X**2 / (4 * K * T)) / sp.sqrt(4 * sp.pi * K * T)
assert sp.simplify((sp.diff(p1, T) - K * sp.diff(p1, X, 2)) / p1) == 0
p3 = sp.exp(-X**2 / (4 * K * T)) / (4 * sp.pi * K * T)**sp.Rational(3, 2)
radial_laplacian = sp.diff(X**2 * sp.diff(p3, X), X) / X**2
assert sp.simplify((sp.diff(p3, T) - K * radial_laplacian) / p3) == 0

# Fraction within one RMS displacement, with half weight at the two edges.
fraction = erf(1 / np.sqrt(2))
window = np.heaviside(sigma - np.abs(x), 0.5)
assert abs(np.sum(window * amount) - fraction) < 1e-3

# Square-root growth in time.
rms_quarter = measured_rms(*evolve(D, t / 4))
assert abs(rms_quarter - sigma / 2) < 1e-6

# Other meanings of a quoted length of 10 nm.
D_three = sigma**2 / (6 * t)


def radial_density(r):
    return (4 * np.pi * r**2 * np.exp(-r**2 / (4 * D_three * t))
            / (4 * np.pi * D_three * t)**1.5)


norm_three = quad(radial_density, 0, 100, points=[10, 20])[0]
second_three = quad(lambda r: r**2 * radial_density(r), 0, 100,
                    points=[10, 20])[0]
assert abs(norm_three - 1) < 1e-7
assert abs(np.sqrt(second_three) - sigma) < 1e-6
D_length = sigma**2 / (4 * t)
rms_length = measured_rms(*evolve(D_length, t))
assert abs(rms_length - sigma / np.sqrt(2)) < 1e-6

# A broad initial profile adds its variance to that of the displacement.
initial_width = 5.0
final_width = measured_rms(*evolve(D, t, initial_width=initial_width))
assert abs(final_width**2 - initial_width**2 - 2 * D * t) < 1e-5
D_ignoring_width = infer_D(final_width, t)

# Uniform loss changes the amount but not the survivors' RMS.
k = 0.02
x, survivors = evolve(D, t, loss=lambda z: k * np.ones_like(z))
survival = survivors.sum()
rms_uniform = measured_rms(x, survivors)
assert abs(survival - np.exp(-k * t)) < 1e-8
assert abs(rms_uniform - sigma) < 1e-6


# Loss only outside 10 nm biases the survivors toward small displacement.
def outer_loss(z):
    return k * np.heaviside(np.abs(z) - 10.0, 0.5)


rms_coarse = measured_rms(*evolve(D, t, loss=outer_loss))
x, outer_survivors = evolve(D, t, spacing=0.25, loss=outer_loss)
rms_outer = measured_rms(x, outer_survivors)
assert abs(rms_coarse - rms_outer) < 0.01
assert rms_outer < 0.99 * sigma
D_outer = infer_D(rms_outer, t)

# Sensitivity to an error of 1 nm in the RMS displacement.
D_low, D_high = infer_D(9.0, t), infer_D(11.0, t)
for trial_D, trial_rms in [(D_low, 9.0), (D_high, 11.0)]:
    assert abs(measured_rms(*evolve(trial_D, t)) - trial_rms) < 1e-6
small = 1e-4
relative_slope = ((infer_D(sigma * (1 + small), t)
                   - infer_D(sigma * (1 - small), t)) / (2 * small * D))
assert abs(relative_slope - 2) < 1e-6

print(f"RMS displacement along x: {sigma:.1f} nm")
print(f"Bake time: {t:.1f} s")
print(f"Mean-square displacement: {sigma**2:.1f} nm^2")
print(f"Twice the bake time: {2*t:.1f} s")
print(f"Inferred D: {D:.4f} nm^2/s")
print(f"Inferred D, converted: {D*1e-14:.3e} cm^2/s")
print(f"RMS from evolved distribution: {rms_grid:.4f} nm")
print(f"Fraction within one RMS displacement: {fraction:.4f}")
print(f"Quarter bake time: {t/4:.1f} s")
print(f"RMS after quarter bake time: {rms_quarter:.4f} nm")
print(f"D if 10 nm were the 3D RMS: {D_three:.4f} nm^2/s")
print(f"D if 10 nm were 2 sqrt(Dt): {D_length:.4f} nm^2/s")
print(f"1D RMS in that last case: {rms_length:.4f} nm")
print(f"Initial profile width in side case: {initial_width:.1f} nm")
print(f"Final profile width in side case: {final_width:.4f} nm")
print(f"Apparent D ignoring initial width: {D_ignoring_width:.4f} nm^2/s")
print(f"Loss rate in quenching cases: {k:.3f} 1/s")
print(f"Surviving fraction, uniform loss: {survival:.4f}")
print(f"Survivor RMS, uniform loss: {rms_uniform:.4f} nm")
print(f"Surviving fraction, loss outside 10 nm: {outer_survivors.sum():.3f}")
print(f"Survivor RMS, loss outside 10 nm: {rms_outer:.2f} nm")
print(f"Apparent D, loss outside 10 nm: {D_outer:.3f} nm^2/s")
print(f"D for RMS of 9 nm: {D_low:.4f} nm^2/s")
print(f"D for RMS of 11 nm: {D_high:.4f} nm^2/s")
print(f"Relative change of D per relative change of RMS: {relative_slope:.3f}")
print("all good")
```

Running it gives:

```
RMS displacement along x: 10.0 nm
Bake time: 60.0 s
Mean-square displacement: 100.0 nm^2
Twice the bake time: 120.0 s
Inferred D: 0.8333 nm^2/s
Inferred D, converted: 8.333e-15 cm^2/s
RMS from evolved distribution: 10.0000 nm
Fraction within one RMS displacement: 0.6827
Quarter bake time: 15.0 s
RMS after quarter bake time: 5.0000 nm
D if 10 nm were the 3D RMS: 0.2778 nm^2/s
D if 10 nm were 2 sqrt(Dt): 0.4167 nm^2/s
1D RMS in that last case: 7.0711 nm
Initial profile width in side case: 5.0 nm
Final profile width in side case: 11.1803 nm
Apparent D ignoring initial width: 1.0417 nm^2/s
Loss rate in quenching cases: 0.020 1/s
Surviving fraction, uniform loss: 0.3012
Survivor RMS, uniform loss: 10.0000 nm
Surviving fraction, loss outside 10 nm: 0.859
Survivor RMS, loss outside 10 nm: 8.88 nm
Apparent D, loss outside 10 nm: 0.657 nm^2/s
D for RMS of 9 nm: 0.6750 nm^2/s
D for RMS of 11 nm: 1.0083 nm^2/s
Relative change of D per relative change of RMS: 2.000
all good
```
